# Why complementary two-junction memory cells do not double the read margin: test program

```python
"""
Result under test: read margins, in standard deviations, of magnetic memory cells.
A low (P) and a high (AP) resistance state have mean separation D and independent
Gaussian spreads s_P, s_AP.
  single junction, best noiseless reference: z_single = D/(s_P+s_AP)
  complementary pair, direct comparison:     z_pair   = D/sqrt(s_P^2+s_AP^2)
Thus z_pair/z_single lies above 1 and is at most sqrt(2).
A margin z means a misread probability Q(z), the upper tail of a unit Gaussian.
Resistances are in kohm, currents in uA, voltages in mV.
"""
import numpy as np
from scipy.constants import e, k
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import lognorm, norm

ROOT2 = np.sqrt(2.0)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(100)


# Derived formulas
def single_margin(separation, s_p, s_ap, noise=0.0):
    """Best reference; noise is the total sd of reference and amplifier."""
    return separation / (np.hypot(s_p, noise) + np.hypot(s_ap, noise))


def pair_margin(separation, s_p, s_ap, offset=0.0, rho=0.0):
    variance = s_p**2 + s_ap**2 - 2 * rho * s_p * s_ap + offset**2
    return separation / np.sqrt(variance)


# Direct evaluation from the probability densities
def upper_tail(mean, sd, threshold):
    x = threshold + 6 * sd * (NODES + 1)
    density = np.exp(-0.5 * ((x - mean) / sd)**2) / (sd * np.sqrt(2 * np.pi))
    return 6 * sd * np.dot(WEIGHTS, density)


def state_errors(threshold, m_p, m_ap, s_p, s_ap):
    return (upper_tail(m_p, s_p, threshold),
            upper_tail(-m_ap, s_ap, -threshold))


def optimize_reference(m_p, m_ap, s_p, s_ap, criterion):
    result = minimize_scalar(
        lambda t: np.log(criterion(state_errors(t, m_p, m_ap, s_p, s_ap))),
        bounds=(m_p, m_ap), method="bounded",
        options={"xatol": 1e-10 * (m_ap - m_p)})
    return result.x, norm.isf(np.exp(result.fun))


def integrated_pair_margin(m_p, m_ap, s_p, s_ap):
    x = np.linspace(m_p - 14 * s_p, m_p + 14 * s_p, 8001)
    integrand = norm.pdf(x, m_p, s_p) * norm.cdf(x, m_ap, s_ap)
    return norm.isf(np.sum(integrand) * (x[1] - x[0]))


# The bound over a wide range of spread ratios, from integrated errors
scan_gains = []
for ratio in np.geomspace(0.1, 10, 9):
    separation = 4 * (1 + ratio)
    _, z_one = optimize_reference(0, separation, 1, ratio, max)
    z_two = integrated_pair_margin(0, separation, 1, ratio)
    assert abs(z_one - single_margin(separation, 1, ratio)) < 1e-5
    assert abs(z_two - pair_margin(separation, 1, ratio)) < 1e-5
    gain = z_two / z_one
    assert 1 < gain < ROOT2 + 1e-5
    if abs(ratio - 1) < 1e-10:
        assert abs(gain - ROOT2) < 1e-5
    else:
        assert gain < ROOT2 - 1e-3
    scan_gains.append(gain)

# Random sampling of noisy references, amplifier offset and pair correlation
rng = np.random.default_rng(7241)
SAMPLES = 1_000_000


def sampled_margins(s_p, s_ap, reference, offset, rho):
    """Mean P is 0 and mean AP is 1; reference cells are drawn explicitly."""
    first, second = rng.standard_normal((2, SAMPLES))
    p = s_p * first
    ap = 1 + s_ap * (rho * first + np.sqrt(1 - rho**2) * second)
    amplifier = offset * rng.standard_normal(SAMPLES)
    if reference == "pair":
        ref_p = s_p * rng.standard_normal(SAMPLES)
        ref_ap = s_ap * rng.standard_normal(SAMPLES)
        fluctuation, ref_sd = (ref_p + ref_ap) / 2, np.hypot(s_p, s_ap) / 2
    elif reference == "cell":
        fluctuation, ref_sd = s_p * rng.standard_normal(SAMPLES), s_p
    else:
        fluctuation, ref_sd = 0.0, 0.0
    noise = np.hypot(ref_sd, offset)
    z_one = single_margin(1, s_p, s_ap, noise)
    threshold = z_one * np.hypot(s_p, noise) + fluctuation
    z_p = norm.isf(np.mean(p + amplifier > threshold))
    z_ap = norm.isf(np.mean(ap + amplifier < threshold))
    z_two = norm.isf(np.mean(p + amplifier > ap))
    predicted_two = pair_margin(1, s_p, s_ap, offset, rho)
    # Sampling error of each margin is below 0.01 in these cases.
    assert abs(z_p - z_one) < 0.03
    assert abs(z_ap - z_one) < 0.03
    assert abs(z_two - predicted_two) < 0.03
    return 2 * z_two / (z_p + z_ap), predicted_two / z_one


cell_gain = sampled_margins(0.3, 0.3, "cell", 0.0, 0.0)
average_gain = sampled_margins(0.3, 0.3, "pair", 0.0, 0.0)
offset_gain = sampled_margins(0.1, 0.1, "none", 1.0, 0.0)
matched_gain = sampled_margins(0.2, 0.4, "none", 0.0, 0.5)
sampled_margins(0.2, 0.4, "pair", 0.2, 0.0)
assert abs(cell_gain[1] - 2) < 1e-12
assert abs(average_gain[1] - np.sqrt(3)) < 1e-12
assert matched_gain[0] > ROOT2

# Worked example: rough typical spin-transfer memory values
diameter_nm, ra, tmr, spread, current = 50.0, 8.0, 1.0, 0.08, 10.0
area_um2 = np.pi * (diameter_nm / 1000)**2 / 4
r_p = ra / area_um2 / 1000
r_ap = r_p * (1 + tmr)
s_p, s_ap = spread * r_p, spread * r_ap
separation = r_ap - r_p
reference, z_single = optimize_reference(r_p, r_ap, s_p, s_ap, max)
z_pair = integrated_pair_margin(r_p, r_ap, s_p, s_ap)
assert abs(z_single - single_margin(separation, s_p, s_ap)) < 1e-5
assert abs(z_pair - pair_margin(separation, s_p, s_ap)) < 1e-5
assert abs(reference - (r_p + z_single * s_p)) < 1e-5
_, z_average = optimize_reference(r_p, r_ap, s_p, s_ap, np.mean)
assert z_average > z_single
midpoint = (r_p + r_ap) / 2
z_midpoint = norm.isf(max(state_errors(midpoint, r_p, r_ap, s_p, s_ap)))
midpoint_gain = z_pair / z_midpoint
assert abs(midpoint_gain - 2 * s_ap / np.hypot(s_p, s_ap)) < 1e-5
ref_noise = np.hypot(s_p, s_ap) / 2
noisy_reference_gain = z_pair / single_margin(separation, s_p, s_ap, ref_noise)
rho_double = brentq(lambda rho: pair_margin(separation, s_p, s_ap, rho=rho)
                   / z_single - 2, 0, 0.99)
errors = [norm.sf(z) for z in (z_single, z_pair, 2 * z_single)]

# Gain at other magnetoresistance ratios, from integrated errors
tmr_gains = []
for ratio in (0.5, 1.0, 2.0):
    high = 1 + ratio
    _, z_one = optimize_reference(1, high, spread, spread * high, max)
    gain = integrated_pair_margin(1, high, spread, spread * high) / z_one
    assert abs(gain - (2 + ratio) / np.sqrt(1 + high**2)) < 1e-5
    tmr_gains.append(gain)

# Amplifier offset and access-transistor spread
offset_mv, access_kohm, access_spread = 2.0, 2.0, 0.05
offset_r = offset_mv / current
z_one_offset = single_margin(separation, s_p, s_ap, offset_r)
z_two_offset = pair_margin(separation, s_p, s_ap, offset_r)
access_sd = access_kohm * access_spread
s_p_access, s_ap_access = np.hypot(s_p, access_sd), np.hypot(s_ap, access_sd)
z_one_access = single_margin(separation, s_p_access, s_ap_access)
z_two_access = pair_margin(separation, s_p_access, s_ap_access)

# Bias lowers the AP resistance; half_bias is where TMR falls to one half
half_bias = 500.0
v_ap = brentq(lambda v: v - current * r_p *
              (1 + tmr / (1 + (v / half_bias)**2)), 0, 2 * current * r_ap)
tmr_bias = v_ap / (current * r_p) - 1

# Hot array: lower TMR, with a retuned or an unchanged reference
hot_temperature, hot_tmr = 358.0, 0.85
hot_ap = r_p * (1 + hot_tmr)
hot_s_ap = spread * hot_ap
_, hot_single = optimize_reference(r_p, hot_ap, s_p, hot_s_ap, max)
hot_pair = integrated_pair_margin(r_p, hot_ap, s_p, hot_s_ap)
hot_fixed = norm.isf(max(state_errors(reference, r_p, hot_ap, s_p, hot_s_ap)))
assert hot_pair / hot_single < ROOT2 < hot_pair / hot_fixed

# Thermal and shot noise of a tunnel junction, averaged over the read time
read_ns = 10.0
bandwidth = 1 / (2 * read_ns * 1e-9)
current_si, resistance_si = current * 1e-6, hot_ap * 1000
bias_argument = e * current_si * resistance_si / (2 * k * hot_temperature)
noise_mv = 1000 * resistance_si * np.sqrt(
    2 * e * current_si * bandwidth / np.tanh(bias_argument))
assert noise_mv < 0.1 * current * s_p

# Barrier field and a macrospin estimate of disturbance by the read current.
# The estimate is for one nominal junction and assumes the stationary escape rate
# from the start of the pulse, which can overstate reversal in a short read.
# Across an array, weak junctions raise the mean: an 8 % spread in the stability
# factor cuts the reads to match from about 2260 to about 290 at fixed critical
# current, or about 24 if critical current is proportional to the barrier.
# Reversal without read current is left out.
barrier_nm = 1.0
field = current * r_ap / 1000 / barrier_nm * 10
critical_density, hot_stability, attempt_ns = 2.5, 40.0, 1.0
critical_current = critical_density * area_um2 * 1e4
disturb = read_ns / attempt_ns * np.exp(
    -hot_stability * (1 - current / critical_current)**2)
reads_to_match = norm.sf(hot_pair) / disturb

# Lognormal resistance: the same logarithmic spread in both states
geometric_reference = np.sqrt(r_p * r_ap)
log_p = lognorm.sf(geometric_reference, spread, scale=r_p)
log_ap = lognorm.cdf(geometric_reference, spread, scale=r_ap)
assert abs(norm.isf(log_p) - norm.isf(log_ap)) < 1e-8
x = np.linspace(0.3 * r_p, 3 * r_p, 20001)
log_pair_error = np.sum(lognorm.pdf(x, spread, scale=r_p) *
                        lognorm.cdf(x, spread, scale=r_ap)) * (x[1] - x[0])
log_gain = norm.isf(log_pair_error) / norm.isf(log_p)
assert abs(log_gain - ROOT2) < 1e-5

print(f"Diameter {diameter_nm:.0f} nm; resistance-area {ra:.1f} ohm um^2")
print(f"TMR {100*tmr:.0f} %; relative spread {100*spread:.0f} %")
print(f"Read current {current:.0f} uA; junction area {area_um2:.6f} um^2")
print(f"Mean resistance P {r_p:.4f}, AP {r_ap:.4f} kohm")
print(f"Spread P {s_p:.4f}, AP {s_ap:.4f} kohm")
print(f"Pair difference spread {np.hypot(s_p, s_ap):.4f} kohm")
print(f"Mean voltage P {current*r_p:.2f}, AP {current*r_ap:.2f} mV")
print(f"Best reference {reference:.4f} kohm = {current*reference:.2f} mV")
print(f"Midpoint reference {midpoint:.4f} kohm")
print(f"Single margin, best reference {z_single:.4f} sd")
print(f"Complementary pair margin {z_pair:.4f} sd")
print(f"Gain {z_pair/z_single:.4f}; upper bound {ROOT2:.4f}")
print(f"False doubled margin {2*z_single:.4f} sd")
for label, error in zip(("single", "pair", "false doubling"), errors):
    print(f"Misread probability, {label}: {error:.3e}")
    print(f"Expected wrong bits in 2^30, {label}: {error*2**30:.3g}")
print(f"Single margin at least average error {z_average:.4f} sd")
print(f"Gain over least-average-error reference {z_pair/z_average:.4f}")
print(f"Single margin at midpoint {z_midpoint:.4f} sd")
print(f"Gain over midpoint reference {midpoint_gain:.4f}")
print(f"Gain over averaged P/AP reference {noisy_reference_gain:.4f}")
print(f"Pair correlation needed for gain 2: {rho_double:.4f}")
print("Gain at TMR 50, 100, 200 %: " + ", ".join(f"{g:.4f}" for g in tmr_gains))
print(f"Scan gains: smallest {min(scan_gains):.4f}, largest {max(scan_gains):.4f}")
for label, values in (("one-cell reference, equal spreads", cell_gain),
                      ("P/AP average, equal spreads", average_gain),
                      ("offset sd 10 times cell sd", offset_gain),
                      ("correlation 0.5, spread ratio 2", matched_gain)):
    print(f"Gain, {label}: sampled {values[0]:.3f}, formula {values[1]:.3f}")
print(f"Amplifier offset sd {offset_mv:.1f} mV = {offset_r:.2f} kohm")
print(f"With offset: single {z_one_offset:.3f}, pair {z_two_offset:.3f} sd")
print(f"Gain with offset {z_two_offset/z_one_offset:.4f}")
print(f"Access device {access_kohm:.1f} kohm, spread {100*access_spread:.0f} %")
print(f"With access spread: single {z_one_access:.3f}, pair {z_two_access:.3f} sd")
print(f"Half-TMR bias {half_bias:.0f} mV; TMR at read bias {100*tmr_bias:.2f} %")
print(f"Hot case {hot_temperature:.0f} K, TMR {100*hot_tmr:.0f} %")
print(f"Hot margins: single retuned {hot_single:.3f}, pair {hot_pair:.3f} sd")
print(f"Hot single margin with unchanged reference {hot_fixed:.3f} sd")
print(f"Hot gain: retuned {hot_pair/hot_single:.4f}, "
      f"unchanged {hot_pair/hot_fixed:.4f}")
print(f"Read time {read_ns:.0f} ns; thermal and shot noise {noise_mv:.3f} mV")
print(f"Barrier {barrier_nm:.1f} nm; AP field {field:.3f} MV/cm")
print(f"Critical density {critical_density:.1f} MA/cm^2; "
      f"current {critical_current:.1f} uA")
print(f"Hot stability factor {hot_stability:.0f}; attempt time {attempt_ns:.0f} ns")
print(f"Hot disturb per read, nominal junction, stationary rate: {disturb:.2e}")
print(f"Reads for this nominal disturb to match hot pair misread, no barrier spread: "
      f"{reads_to_match:.3g}")
print(f"Lognormal misread: single {log_p:.3e}, pair {log_pair_error:.3e}")
print(f"Lognormal margins: single {norm.isf(log_p):.3f}, "
      f"pair {norm.isf(log_pair_error):.3f} sd; gain {log_gain:.4f}")
print("every check passed")
```

Output:

```
Diameter 50 nm; resistance-area 8.0 ohm um^2
TMR 100 %; relative spread 8 %
Read current 10 uA; junction area 0.001963 um^2
Mean resistance P 4.0744, AP 8.1487 kohm
Spread P 0.3259, AP 0.6519 kohm
Pair difference spread 0.7288 kohm
Mean voltage P 40.74, AP 81.49 mV
Best reference 5.4325 kohm = 54.32 mV
Midpoint reference 6.1115 kohm
Single margin, best reference 4.1667 sd
Complementary pair margin 5.5902 sd
Gain 1.3416; upper bound 1.4142
False doubled margin 8.3333 sd
Misread probability, single: 1.545e-05
Expected wrong bits in 2^30, single: 1.66e+04
Misread probability, pair: 1.134e-08
Expected wrong bits in 2^30, pair: 12.2
Misread probability, false doubling: 3.930e-17
Expected wrong bits in 2^30, false doubling: 4.22e-08
Single margin at least average error 4.1802 sd
Gain over least-average-error reference 1.3373
Single margin at midpoint 3.1250 sd
Gain over midpoint reference 1.7889
Gain over averaged P/AP reference 1.6955
Pair correlation needed for gain 2: 0.6875
Gain at TMR 50, 100, 200 %: 1.3868, 1.3416, 1.2649
Scan gains: smallest 1.0945, largest 1.4142
Gain, one-cell reference, equal spreads: sampled 2.003, formula 2.000
Gain, P/AP average, equal spreads: sampled 1.739, formula 1.732
Gain, offset sd 10 times cell sd: sampled 1.988, formula 1.990
Gain, correlation 0.5, spread ratio 2: sampled 1.729, formula 1.732
Amplifier offset sd 2.0 mV = 0.20 kohm
With offset: single 3.828, pair 5.391 sd
Gain with offset 1.4082
Access device 2.0 kohm, spread 5 %
With access spread: single 4.072, pair 5.488 sd
Half-TMR bias 500 mV; TMR at read bias 97.48 %
Hot case 358 K, TMR 85 %
Hot margins: single retuned 3.728, pair 5.052 sd
Hot single margin with unchanged reference 3.491 sd
Hot gain: retuned 1.3552, unchanged 1.4473
Read time 10 ns; thermal and shot noise 0.104 mV
Barrier 1.0 nm; AP field 0.815 MV/cm
Critical density 2.5 MA/cm^2; current 49.1 uA
Hot stability factor 40; attempt time 1 ns
Hot disturb per read, nominal junction, stationary rate: 9.66e-11
Reads for this nominal disturb to match hot pair misread, no barrier spread: 2.26e+03
Lognormal misread: single 7.382e-06, pair 4.488e-10
Lognormal margins: single 4.332, pair 6.127 sd; gain 1.4142
every check passed
```
